# The average electrostatic potential as a second moment, and its arbitrariness

The mean electrostatic potential in a crystal built from neutral spherical units is fixed by the second moment of one unit. We derive this value, show that the same periodic charge can be divided into units with any second moment, and find the combination of second moment and surface dipole that enters the work function.

## Premises and conventions

1. We use SI units with $e>0$. The charge density $\rho$ includes ions and electrons, the potential obeys $\nabla^2\phi=-\rho/\varepsilon_0$, and an electron has the electrostatic energy $-e\phi$.
2. The bulk density is a sum over a Bravais lattice with primitive cell volume $\Omega$: $\rho(\mathbf r)=\sum_{\mathbf R}\rho_u(|\mathbf r-\mathbf R|)$. A choice of the unit $\rho_u$ is called a *partition*.
3. The unit is spherical and neutral. It may have a point charge at its centre. The rest is bounded, may have either sign, and decays faster than any power of $r$. Units may overlap.
4. A slab consists of lattice planes that are infinite in $x$ and $y$, with spacing $d$ and area $A$ per site, so that $\Omega=Ad$. The $z$ axis points out of the surface under study. We take the limit of a thick slab.
5. The *reference slab* has one undistorted unit on each of its sites. The actual slab differs from it by a density $\delta\rho$ that has the in-plane periodicity, decays faster than any power of the distance from the surfaces, and has no net charge at either surface.

We write $\bar\phi$ for the average of $\phi$ over a cell deep inside the slab, and $\phi_{\rm vac}$ for its limit far outside the surface. The second moment of the unit is

$$M=\int r^2\rho_u(r)\,d^3r .$$

## Step 1: the potential of one unit

By the shell theorem, the charge inside radius $r$ acts as if it sat at the centre, and a shell of radius $s>r$ contributes its charge divided by $4\pi\varepsilon_0 s$. By neutrality, the charge inside $r$ is minus the charge outside. With the zero of potential at infinity,

$$\phi_u(r)=\frac{1}{4\pi\varepsilon_0}\int_r^\infty 4\pi s^2\rho_u(s)\left(\frac1s-\frac1r\right)ds .\tag{1}$$

This function decays faster than any power of $r$, and its $1/r$ singularity at the origin is integrable in three dimensions. We integrate it over all space. The double integral converges absolutely, so the order may be exchanged:

$$\int\phi_u\,d^3r=\frac1{\varepsilon_0}\int_0^\infty ds\,4\pi s^2\rho_u(s)\int_0^s\left(\frac{r^2}{s}-r\right)dr .$$

The inner integral is $s^2/3-s^2/2=-s^2/6$, hence

$$\int\phi_u\,d^3r=-\frac{M}{6\varepsilon_0}.\tag{2}$$

## Step 2: the mean potential of the reference slab

The potential of the reference slab is the sum of $\phi_u(|\mathbf r-\mathbf R|)$ over its sites. Because $\phi_u$ decays so fast, the sum converges absolutely and tends to zero far outside, so the vacuum level of this slab is zero.

Deep inside, the same decay lets us extend the sum to the whole lattice. Shifting the integration variable by $\mathbf R$ in each term turns the integral over one cell into integrals over cells that tile space:

$$\bar\phi_{\rm ref}=\frac1\Omega\sum_{\mathbf R}\int_{\rm cell}\phi_u(|\mathbf r-\mathbf R|)\,d^3r=\frac1\Omega\int\phi_u\,d^3r .$$

With (2),

$$\boxed{\bar\phi_{\rm ref}=-\frac{M}{6\varepsilon_0\Omega}}\tag{3}$$

In Gaussian units, $1/\varepsilon_0$ is replaced by $4\pi$ and the result reads $-\frac{2\pi}{3\Omega}\int r^2\rho_u\,d^3r$. The orientation of the surface does not appear in (3). For a positive point ion in a cloud of electrons, $M<0$ and $\bar\phi_{\rm ref}>0$.

## Step 3: the same result in momentum space

Define $\tilde\rho_u(\mathbf q)=\int\rho_u\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r$. We do the angular integral and expand for small $q$, where neutrality removes the constant term:

$$\tilde\rho_u(q)=\int\rho_u(r)\,\frac{\sin qr}{qr}\,d^3r=-\frac{M}{6}q^2+O(q^4).\tag{4}$$

The tiling argument of Step 2 gives the Fourier coefficients of the periodic density at the reciprocal lattice vectors $\mathbf G$, and Poisson's equation relates them to those of the potential:

$$\rho_{\mathbf G}=\frac{\tilde\rho_u(G)}{\Omega},\qquad \varepsilon_0G^2\phi_{\mathbf G}=\rho_{\mathbf G}.\tag{5}$$

At $\mathbf G=0$ the second equation reads $0=0$. The periodic problem therefore leaves the coefficient $\phi_{\mathbf G=0}=\bar\phi$ open, and a plane-wave calculation has to set it by convention.

By (4), the value (3) is the limit of $\tilde\rho_u(q)/(\varepsilon_0\Omega q^2)$ as $q\to0$. It measures the curvature of $\tilde\rho_u$ at the origin, whereas the periodic density contains the values of $\tilde\rho_u$ at the discrete points $\mathbf G$. The next step changes the curvature and keeps those values.

## Step 4: partitions with any second moment

Let $G_{\min}$ be the length of the shortest nonzero reciprocal lattice vector. Choose a wave number $q_c$ with $0<q_c<G_{\min}$ and any real $m$ with the dimension of $M$. Define a density $w(r)$ by its transform

$$\tilde w(q)=-\frac{m}{6}\,q^2\exp\left(-\frac{q^2}{q_c^2-q^2}\right)\quad\text{for }q<q_c,\tag{6}$$

and $\tilde w=0$ for $q\ge q_c$. It has three properties.

- **It satisfies premise 3.** The transform is real and spherical, so $w$ is too. The transform is infinitely differentiable and has compact support, so $w$ is bounded and decays faster than any power. It is neutral because $\tilde w(0)=0$.
- **Its second moment is $m$.** This follows by comparing (6) with (4).
- **Its lattice sum vanishes.** Since $\tilde w(G)=0$ at every reciprocal lattice vector, all Fourier coefficients (5) of the sum are zero, and $\sum_{\mathbf R}w(|\mathbf r-\mathbf R|)=0$ at every point.

The units $\rho_u$ and $\rho_u'=\rho_u+w$ are thus two partitions of the same periodic charge. Their second moments are $M$ and $M'=M+m$, and (3) gives

$$\bar\phi'_{\rm ref}=\bar\phi_{\rm ref}-\frac{m}{6\varepsilon_0\Omega}.\tag{7}$$

As $m$ is arbitrary, reference slabs with identical interiors can have any mean potential relative to vacuum. **The periodic charge density does not determine $\bar\phi-\phi_{\rm vac}$.** In particular, $m=-M$ gives a partition whose reference slab realises the convention $\phi_{\mathbf G=0}=0$.

## Step 5: the surface dipole

Let $\langle\cdot\rangle$ denote the average over $x$ and $y$. The lateral derivatives in Poisson's equation average to zero by periodicity, which leaves $\langle\phi\rangle''=-\langle\rho\rangle/\varepsilon_0$. Since $d^2|z|/dz^2=2\delta(z)$, a density confined in $z$ produces, up to a constant,

$$\langle\phi\rangle(z)=-\frac1{2\varepsilon_0}\int|z-z'|\,\langle\rho\rangle(z')\,dz' .\tag{8}$$

For a neutral density this solution has no field far away on either side. Apply it to the part of $\delta\rho$ at the surface under study, whose dipole per area is

$$p=\int z\,\langle\delta\rho\rangle\,dz .$$

Far outside, $|z-z'|=z-z'$. The term in $z$ drops out by neutrality and the potential is $+p/2\varepsilon_0$. Far inside, the sign is reversed and the potential is $-p/2\varepsilon_0$. The layer at the opposite surface adds the same constant to both values. Adding the difference, inside minus outside, to (3) gives

$$\boxed{\bar\phi-\phi_{\rm vac}=-\frac{M}{6\varepsilon_0\Omega}-\frac{p}{\varepsilon_0}}\tag{9}$$

## Step 6: a change of partition moves a dipole between the two terms

The lattice sum of $w$ vanishes in the bulk, but a sum that stops at a surface leaves a remainder. One plane of $w$ units at $z=0$ has the averaged density $\lambda(z)=A^{-1}\int w\,dx\,dy$. Spherical symmetry gives

$$\int z\,\lambda\,dz=0,\qquad\int z^2\lambda\,dz=\frac{m}{3A}.$$

With planes at $z=-nd$ for $n=0,1,2,\dots$, the change of partition adds to the reference slab the averaged density

$$f(z)=\sum_{n\ge0}\lambda(z+nd).$$

This decays rapidly outside. It also decays rapidly inside, because the sum over all integers $n$ vanishes, so that $f$ equals minus the sum over the absent planes. The moments $f_k=\int z^kf\,dz$ therefore exist.

Shifting the sum by one plane gives $f(z)-f(z+d)=\lambda(z)$. Multiply this identity by $z$ and by $z^2$, and integrate:

$$d\,f_0=0,\qquad 2d\,f_1-d^2f_0=\frac{m}{3A}.$$

The remainder is a neutral layer with the dipole $f_1=m/(6Ad)=m/(6\Omega)$. The actual slab has not changed, so $\delta\rho$ loses what the reference slab gains:

$$M'=M+m,\qquad p'=p-\frac{m}{6\Omega}.\tag{10}$$

The two changes cancel in (9). Each term on its right side depends on the partition, and their sum does not. The bulk average is fixed relative to vacuum once the surface dipole is given together with the partition to which it refers.

## Step 7: the work function

Take a metal whose electrons move in an effective potential that tends to $-e\phi_{\rm vac}$ in the vacuum, and let the thick slab have the Fermi energy $E_F$ of the periodic crystal with the same $\bar\phi$. Adding a constant $C$ to $\phi$ shifts every one-electron level by $-eC$. The quantity

$$\mu=E_F+e\bar\phi$$

is therefore independent of the convention for $\phi_{\mathbf G=0}$ and is a property of the bulk. The work function is $W=-e\phi_{\rm vac}-E_F=e(\bar\phi-\phi_{\rm vac})-\mu$, and (9) gives

$$W=-\frac{eM}{6\varepsilon_0\Omega}-\frac{ep}{\varepsilon_0}-\mu .\tag{11}$$

If two faces are described with the same partition, $M$ and $\mu$ cancel in the difference of their work functions, leaving $W_1-W_2=-e(p_1-p_2)/\varepsilon_0$.

## Illustration: a model Al(111) slab

**Bulk.** We take an fcc lattice with an assumed lattice constant $a=$ 4.0 Å. Each unit is a point ion of charge $Ze$ in a Gaussian electron cloud, with the assumed values $Z=$ 3 and $\sigma=$ 1.0 Å:

$$\rho_u=Ze\left[\delta^3(\mathbf r)-\frac{e^{-r^2/2\sigma^2}}{(2\pi\sigma^2)^{3/2}}\right],\qquad M=-3Ze\sigma^2 .$$

The cell volume is $\Omega=a^3/4=$ 16 Å³. The (111) planes have $d=a/\sqrt3=$ 2.31 Å and $A=\sqrt3a^2/4=$ 6.93 Å². Equation (3) gives $\bar\phi_{\rm ref}=Ze\sigma^2/(2\varepsilon_0\Omega)=$ 16.964 V.

To fix $\mu$, we assume that the (100) face has $p=0$ in this partition and give it the compiled Al(100) work function, 4.31 eV (Tran 2019). Equation (11) then yields $\mu=$ 12.654 eV for the model.

**Surface.** On the (111) face, let the electron clouds of the outermost plane be displaced inward by an assumed $u=$ 0.002 Å. A charge $-Ze/A$ per area moves by $-u$, so $p=Zeu/A$ and $-p/\varepsilon_0=$ -0.157 V. Equation (9) gives $\bar\phi-\phi_{\rm vac}=$ 16.807 V.

**Direct check.** For ion planes at $z_j$ and clouds centred at $\zeta_j$, equation (8) applied to the whole slab gives

$$\langle\phi\rangle(z)=\frac{Ze}{2\varepsilon_0A}\sum_j\big[g(z-\zeta_j)-|z-z_j|\big],$$

$$g(z)=z\,\mathrm{erf}\frac{z}{\sqrt2\,\sigma}+\sigma\sqrt{\frac2\pi}\,e^{-z^2/2\sigma^2},$$

where $g$ is the convolution of $|z|$ with the normalised Gaussian. We take seven planes and displace both outer clouds inward by $u$. Far outside, $g(z)\to|z|$ and the two displacements cancel, so $\phi_{\rm vac}=0$. Numerical averaging over the central interval of length $d$ gives 16.807 V, in agreement with (9).

**Three partitions of this slab.** Adding the density (6) to the Gaussian unit and using (10) and (11) gives the following values.

| Partition | $-M'/6\varepsilon_0\Omega$ (V) | $-p'/\varepsilon_0$ (V) | $\bar\phi-\phi_{\rm vac}$ (V) | $W$ (eV) |
|---|---|---|---|---|
| Gaussian unit, $m=0$ | 16.964 | -0.157 | 16.807 | 4.15 |
| Moment removed, $m=-M$ | 0 | 16.807 | 16.807 | 4.15 |
| Moment doubled, $m=M$ | 33.928 | -17.121 | 16.807 | 4.15 |

The second-moment term runs from zero to 33.9 V for one and the same charge distribution. The dipole term compensates in each row, and the model's (111) work function is 4.15 eV in all three partitions.